# The Independent Centre Coordinate of Two Unequal Adatoms on a Line: test program

```python
"""
Result under test: two adatoms x1 < x2 on a line, diffusivities D1 and D2.
The centre R = (D2*x1 + D1*x2)/(D1 + D2) diffuses independently of the
separation r = x2 - x1, with D_R = D1*D2/(D1+D2) and D_r = D1+D2.
Consequently a first-passage step of the pair splits into two 1D problems:
contact < r < outer and |R - R0| < half.  w1, w2 are D1, D2 over D1+D2.
Internal lengths are in lattice sites, times in seconds, energies in eV.
The independent side is a two-atom hopping problem solved in x1 and x2.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import solve_banded
from scipy.sparse import csc_matrix, diags
from scipy.sparse.linalg import splu, expm_multiply
from scipy.special import ive

# Rough typical parameters for metal adatoms in a (110) channel.
SPACING = 2.9                 # angstrom
TEMPERATURE = 150.0           # K
BARRIER1, BARRIER2 = 0.28, 0.30
CROSS_BARRIER = 0.40
PREFACTOR = 1.0e12            # 1/s, for each direction
FLUX = 0.001                  # monolayers/s
REPULSION = 0.02              # eV at one site, decays as 1/r^3
CONTACT, START, OUTER, HALF = 1, 6, 16, 4

kT = constants.k * TEMPERATURE / constants.e
D1 = PREFACTOR * np.exp(-BARRIER1 / kT)   # sites^2/s = hop rate each way
D2 = PREFACTOR * np.exp(-BARRIER2 / kT)
w1, w2 = D1 / (D1 + D2), D2 / (D1 + D2)
D_r, D_R = D1 + D2, D1 * D2 / (D1 + D2)
R0 = w1 * START               # atom 1 starts at zero
width, gap = OUTER - CONTACT, START - CONTACT


# Symbolic test: find the weight and transform the interacting generator.
def symbolic_test():
    x1, x2, g, p, q = sp.symbols("x1 x2 g p q", real=True)
    a, b, T, u0, decay = sp.symbols("a b T u0 decay", positive=True)
    sep = x2 - x1
    U = u0 * sp.exp(-decay * sep)

    def generator(f):
        return (a * sp.diff(f, x1, 2) + b * sp.diff(f, x2, 2)
                - a / T * sp.diff(U, x1) * sp.diff(f, x1)
                - b / T * sp.diff(U, x2) * sp.diff(f, x2))

    centre = (1 - g) * x1 + g * x2
    cross = sp.expand(generator(centre * sep) - centre * generator(sep)
                      - sep * generator(centre))
    roots = sp.solve(sp.simplify(cross), g)
    assert len(roots) == 1
    assert sp.simplify(roots[0] - a / (a + b)) == 0
    R = centre.subs(g, roots[0])
    wave = sp.exp(p * R + q * sep)
    slope = -decay * U
    split = a * b / (a + b) * p**2 + (a + b) * (q**2 - slope * q / T)
    assert sp.simplify(generator(wave) / wave - split) == 0


symbolic_test()


# Derived one-dimensional series.
mode = np.arange(200)
odd = 2 * mode + 1
sign = (-1.0) ** mode
amp_r = 4 / (odd * np.pi) * np.sin(odd * np.pi * gap / width)
rate_r = D_r * (odd * np.pi / width) ** 2
k_R = odd * np.pi / (2 * HALF)
amp_R = 2 * sign / (HALF * k_R)
rate_R = D_R * k_R**2


def survival_r(t):
    return np.exp(-np.outer(np.atleast_1d(t), rate_r)) @ amp_r


def survival_R(t):
    return np.exp(-np.outer(np.atleast_1d(t), rate_R)) @ amp_R


def meeting(d1, d2):
    """Meeting probability and unnormalised second moment of R - R0."""
    k = k_R[:25]
    kappa = k * np.sqrt(d1 * d2) / (d1 + d2)
    ratio = np.sinh(kappa * (OUTER - START)) / np.sinh(kappa * width)
    first = 2 * sign[:25] / (HALF * k)
    second = 2 * sign[:25] / HALF * (HALF**2 / k - 2 / k**3)
    return first @ ratio, second @ ratio


P_meet, moment = meeting(D1, D2)
spread = np.sqrt(moment / P_meet)
mean_time = np.sum(np.outer(amp_r, amp_R)
                   / (rate_r[:, None] + rate_R[None, :]))
shift = 0.5 * (w2 - w1) * (CONTACT - START)


# Independent side: both atoms hop on a grid with n points per site.
def two_atom_walk(n, strength=0.0, time=None):
    """Return [P, P*midpoint shift, P*(R-R0)^2, exit time] or survival."""
    q = np.arange(n * CONTACT, n * OUTER + 1)
    i = np.arange(-14 * n, 10 * n + 1)
    I, Q = np.meshgrid(i, q, indexing="ij")
    offset = (I + w1 * Q) / n - R0
    strip = np.abs(offset) < HALF
    inside = strip & (Q > n * CONTACT) & (Q < n * OUTER)
    label = np.full(I.shape, -1)
    label[inside] = np.arange(inside.sum())
    a, b = np.nonzero(inside)
    size = len(a)
    midpoint = (I + Q / 2) / n - START / 2
    potential = strength / kT * (n / Q) ** 3
    data = np.zeros((size, 4))
    data[:, 3] = 1.0
    total = np.zeros(size)
    rows, cols, values = [], [], []
    hops = ((1, -1, D1), (-1, 1, D1), (0, 1, D2), (0, -1, D2))
    for di, dq, diffusivity in hops:
        ta, tb = a + di, b + dq
        change = potential[ta, tb] - potential[a, b]
        rate = diffusivity * n**2 * np.exp(-change / 2)
        total += rate
        target = label[ta, tb]
        keep = target >= 0
        rows.append(np.nonzero(keep)[0])
        cols.append(target[keep])
        values.append(rate[keep])
        hit = rate * ((Q[ta, tb] == n * CONTACT) & strip[ta, tb])
        data[:, 0] += hit
        data[:, 1] += hit * midpoint[ta, tb]
        data[:, 2] += hit * offset[ta, tb] ** 2
    jumps = csc_matrix((np.concatenate(values),
                        (np.concatenate(rows), np.concatenate(cols))),
                       shape=(size, size))
    G = csc_matrix(jumps - diags(total))
    start = label[14 * n, (START - CONTACT) * n]
    if time is not None:
        return expm_multiply(G * time, np.ones(size))[start]
    return splu(csc_matrix(-G)).solve(data)[start]


# The boundary overshoot is linear in grid step, hence the extrapolation.
coarse, fine = two_atom_walk(12), two_atom_walk(24)
limit = 2 * fine - coarse
assert abs(limit[0] / P_meet - 1) < 0.005
assert abs(limit[3] / mean_time - 1) < 0.005
assert abs(limit[2] / moment - 1) < 0.01
grid_shift = limit[1] / limit[0]
assert abs(grid_shift - shift) < 0.02
grid_survival = (2 * two_atom_walk(8, time=mean_time)
                 - two_atom_walk(4, time=mean_time))
survival = (survival_r(mean_time) * survival_R(mean_time))[0]
assert abs(grid_survival - survival) < 0.01


# Interacting pair: separated modes against the full two-atom problem.
def separated_meeting(strength, n=100):
    r = CONTACT + np.arange(width * n + 1) / n
    potential = strength / kT / r**3
    up = D_r * n**2 * np.exp((potential[1:-1] - potential[2:]) / 2)
    down = D_r * n**2 * np.exp((potential[1:-1] - potential[:-2]) / 2)
    result = 0.0
    for m in range(25):
        band = np.zeros((3, len(up)))
        band[0, 1:] = -up[:-1]
        band[1] = up + down + rate_R[m]
        band[2, :-1] = -down[1:]
        source = np.zeros(len(up))
        source[0] = down[0]
        u = solve_banded((1, 1), band, source)
        result += amp_R[m] * u[gap * n - 1]
    return result


assert abs(separated_meeting(0.0) - P_meet) < 1e-4
P_repel = separated_meeting(REPULSION)
P_repel_grid = (2 * two_atom_walk(24, REPULSION)[0]
                - two_atom_walk(12, REPULSION)[0])
assert abs(P_repel_grid / P_repel - 1) < 0.01
assert abs(P_repel - P_meet) > 0.01   # the interaction really matters here


# Event sampler: two independent exit times, then end and centre position.
rng = np.random.default_rng(12345)
samples = 40000
t_table = np.geomspace(0.004, 60, 3000) * gap**2 / D_r


def draw_times(survival_function):
    s = np.minimum.accumulate(survival_function(t_table))
    return np.interp(rng.random(samples), s[::-1], t_table[::-1])


t_r, t_R = draw_times(survival_r), draw_times(survival_R)
times = np.minimum(t_r, t_R)
t_first = t_r[t_r < t_R]
m = np.arange(1, 81)
weight = m * np.sin(m * np.pi * gap / width)
damp = np.exp(-np.outer(t_first, D_r * (m * np.pi / width) ** 2))
inner_flux = damp @ weight
outer_flux = damp @ (weight * (-1.0) ** (m + 1))
inner = rng.random(len(t_first)) < inner_flux / (inner_flux + outer_flux)
t_meet = t_first[inner]
k = k_R[:60]
damp = np.exp(-np.outer(t_meet, rate_R[:60])) / k
goal = rng.random(len(t_meet)) * 2 * (damp @ sign[:60])
low = np.full(len(t_meet), -float(HALF))
high = -low
for _ in range(28):
    middle = (low + high) / 2
    value = np.sum(damp * (np.sin(np.outer(middle, k)) + sign[:60]), axis=1)
    below = value < goal
    low = np.where(below, middle, low)
    high = np.where(below, high, middle)
R_meet = (low + high) / 2
P_sample = len(t_meet) / samples
P_error = np.sqrt(P_sample * (1 - P_sample) / samples)
time_error = times.std() / np.sqrt(samples)
square_error = np.std(R_meet**2) / np.sqrt(len(R_meet))
# Four standard errors plus the small residual grid error.
assert abs(P_sample - limit[0]) < 4 * P_error + 0.002
assert abs(times.mean() - limit[3]) < 4 * time_error + 0.003 * mean_time
assert abs(np.mean(R_meet**2) - limit[2] / limit[0]) \
    < 4 * square_error + 0.01 * spread**2


# Free lattice hops: explicit sums reveal the remaining dependence.
n = np.arange(-100, 101)
p1 = ive(np.abs(n), 2 * D1 * mean_time)
p2 = ive(np.abs(n), 2 * D2 * mean_time)
joint = np.outer(p1, p2)
step1, step2 = np.meshgrid(n, n, indexing="ij")
dR, dr = w2 * step1 + w1 * step2, step2 - step1
dM = (step1 + step2) / 2


def average(f):
    return np.sum(joint * f)


assert abs(average(1.0) - 1) < 1e-10
corr_R = average(dR * dr) / np.sqrt(average(dR**2) * average(dr**2))
corr_M = average(dM * dr) / np.sqrt(average(dM**2) * average(dr**2))
assert abs(corr_R) < 1e-9
assert abs(corr_M - (w2 - w1)) < 1e-9
product = average(dR**2) * average(dr**2)
covariance = average(dR**2 * dr**2) - product
assert abs(covariance / (2 * D_R * mean_time) - 1) < 1e-7
excess = covariance / product
assert abs(excess * 2 * D_r * mean_time - 1) < 1e-7


# Sizes of neglected effects for the example.
P_lattice, _, _, time_lattice = two_atom_walk(1)
cross_rate = PREFACTOR * np.exp(-CROSS_BARRIER / kT)
cross_hops = 4 * cross_rate * mean_time
left = R0 - HALF - w1 * OUTER
right = R0 + HALF + w2 * OUTER
arrivals = FLUX * (right - left) * mean_time
quantum = constants.h * PREFACTOR / (constants.k * TEMPERATURE)
wigner = 1 + quantum**2 / 24
P_barrier, _ = meeting(D1 * np.exp(-0.01 / kT), D2)
w1_barrier = D1 * np.exp(-0.01 / kT) / (D1 * np.exp(-0.01 / kT) + D2)

A, A2 = SPACING, SPACING**2
print(f"temperature: {TEMPERATURE:.0f} K; kT: {kT:.5f} eV")
print(f"site spacing: {A:.1f} angstrom")
print(f"barriers 1, 2: {BARRIER1:.2f}, {BARRIER2:.2f} eV")
print(f"prefactor per direction: {PREFACTOR:.1e} 1/s")
print(f"hop rates per direction 1, 2: {D1:.2f}, {D2:.2f} 1/s")
print(f"D1, D2: {D1*A2:.1f}, {D2*A2:.1f} angstrom^2/s")
print(f"D1/D2: {D1/D2:.3f}")
print(f"weight of x1 in R (w2): {w2:.4f}")
print(f"weight of x2 in R (w1): {w1:.4f}")
print(f"D_r, D_R: {D_r*A2:.1f}, {D_R*A2:.1f} angstrom^2/s")
print(f"D_r, D_R converted: {D_r*A2*1e-16:.3e}, {D_R*A2*1e-16:.3e} cm^2/s")
print(f"start x1, x2: 0.0, {START*A:.1f} angstrom")
print(f"start centre R0: {R0*A:.3f} angstrom")
print(f"contact, outer separation: {CONTACT*A:.1f}, {OUTER*A:.1f} angstrom")
print(f"centre half-width: {HALF*A:.1f} angstrom")
print(f"free segment needed: {left*A:.2f} to {right*A:.2f} angstrom")
print(f"meeting probability, formula: {P_meet:.5f}")
print(f"meeting probability, two-atom grid limit: {limit[0]:.5f}")
print(f"grid shift, finest to limit: {limit[0]-fine[0]:+.5f}")
print(f"meeting probability, sampler: {P_sample:.4f} +/- {P_error:.4f}")
print(f"mean exit time, formula: {mean_time:.5f} s")
print(f"mean exit time, two-atom grid limit: {limit[3]:.5f} s")
print(f"mean exit time, sampler: {times.mean():.5f} +/- {time_error:.5f} s")
print(f"survival at mean time, product: {survival:.4f}")
print(f"survival at mean time, two-atom grid: {grid_survival:.4f}")
print(f"rms R-R0 at meeting, formula: {spread*A:.3f} angstrom")
print(f"rms R-R0, grid: {np.sqrt(limit[2]/limit[0])*A:.3f} angstrom")
print(f"mean midpoint shift at meeting: {shift*A:.3f} angstrom")
print(f"same shift converted: {shift*A/10:.4f} nm")
print(f"same shift, two-atom grid: {grid_shift*A:.3f} angstrom")
print(f"midpoint-separation correlation: {corr_M:.4f}")
print(f"R-separation correlation below 1e-9: {abs(corr_R) < 1e-9}")
print(f"lattice covariance of squares / product: {excess:.4f}")
print(f"meeting probability, real-site hops: {P_lattice:.5f}")
print(f"mean exit time, real-site hops: {time_lattice:.5f} s")
print(f"repulsion at one site: {REPULSION:.2f} eV")
print(f"meeting probability with repulsion, modes: {P_repel:.5f}")
print(f"meeting probability with repulsion, grid: {P_repel_grid:.5f}")
print(f"cross-channel barrier: {CROSS_BARRIER:.2f} eV")
print(f"expected cross-channel hops per event: {cross_hops:.5f}")
print(f"deposition flux: {FLUX:.3f} monolayer/s")
print(f"expected third-atom arrivals per event: {arrivals:.6f}")
print(f"Wigner tunnelling factor: {wigner:.5f}")
print(f"w1 if barrier 1 is 0.01 eV higher: {w1_barrier:.4f}")
print(f"meeting probability for that barrier: {P_barrier:.5f}")
print("no test failed")
```

Printed output:

```
temperature: 150 K; kT: 0.01293 eV
site spacing: 2.9 angstrom
barriers 1, 2: 0.28, 0.30 eV
prefactor per direction: 1.0e+12 1/s
hop rates per direction 1, 2: 391.21, 83.26 1/s
D1, D2: 3290.1, 700.2 angstrom^2/s
D1/D2: 4.699
weight of x1 in R (w2): 0.1755
weight of x2 in R (w1): 0.8245
D_r, D_R: 3990.3, 577.4 angstrom^2/s
D_r, D_R converted: 3.990e-13, 5.774e-14 cm^2/s
start x1, x2: 0.0, 17.4 angstrom
start centre R0: 14.347 angstrom
contact, outer separation: 2.9, 46.4 angstrom
centre half-width: 11.6 angstrom
free segment needed: -35.51 to 34.09 angstrom
meeting probability, formula: 0.53957
meeting probability, two-atom grid limit: 0.53957
grid shift, finest to limit: -0.00073
meeting probability, sampler: 0.5385 +/- 0.0025
mean exit time, formula: 0.04112 s
mean exit time, two-atom grid limit: 0.04112 s
mean exit time, sampler: 0.04115 +/- 0.00017 s
survival at mean time, product: 0.3821
survival at mean time, two-atom grid: 0.3822
rms R-R0 at meeting, formula: 4.289 angstrom
rms R-R0, grid: 4.289 angstrom
mean midpoint shift at meeting: 4.706 angstrom
same shift converted: 0.4706 nm
same shift, two-atom grid: 4.705 angstrom
midpoint-separation correlation: -0.6490
R-separation correlation below 1e-9: True
lattice covariance of squares / product: 0.0256
meeting probability, real-site hops: 0.55344
mean exit time, real-site hops: 0.04239 s
repulsion at one site: 0.02 eV
meeting probability with repulsion, modes: 0.47780
meeting probability with repulsion, grid: 0.47792
cross-channel barrier: 0.40 eV
expected cross-channel hops per event: 0.00598
deposition flux: 0.001 monolayer/s
expected third-atom arrivals per event: 0.000987
Wigner tunnelling factor: 1.00427
w1 if barrier 1 is 0.01 eV higher: 0.6843
meeting probability for that barrier: 0.47491
no test failed
```
